## Appendix: Limits and scaling of the Taft separation

### Premises and definitions

Esters RCOOEt hydrolyse in acid (A) and in base (B), each series in one solvent at one temperature. The reference is ethyl acetate, R = CH₃, marked by the subscript 0; log denotes the decimal logarithm. Write $x=(k/k_0)_A$ and $y=(k/k_0)_B$. Let $p$ be the polar coordinate of R and $S$ its combined steric and resonance term. The general linear model is

$$\log x=ap+S,\qquad \log y=bp+S+\Delta .$$

The scale of $p$ is fixed by $b-a=\kappa$, with the conventional value $\kappa=$ 2.48. Taft's premises are $\Delta=0$ (equal steric and resonance terms) and $a=0$ (no polar term in acid). Then $S$ and $p$ become

$$E_s=\log x,\qquad \sigma^*=\frac{\log y-\log x}{\kappa}.$$

For another reaction of the same substituents, a further premise is that its logarithmic rate ratio is linear in these two terms:

$$\log\frac{k}{k_0}=\rho^*\sigma^*+\delta E_s .$$

Acid hydrolysis has $(\rho^*,\delta)=(0,1)$ and alkaline hydrolysis $(\kappa,1)$.

### Dimensional analysis

The four hydrolysis constants are second order, with dimension volume/(amount × time). A common factor in $k_A$ and $k_{A0}$, or in $k_B$ and $k_{B0}$, cancels in $x$ and $y$, so $\sigma^*$ and $E_s$ are pure numbers independent of the rate units. Changing $\kappa$ rescales $\sigma^*$ by $1/\kappa$ and $\rho^*$ by $\kappa$; the product $\rho^*\sigma^*$ is unchanged.

If $k=Ce^{-\Delta G^\ddagger/RT}$ with the same $C$ for ester and reference, one logarithmic unit corresponds to an energy $RT\ln 10$, which is 5.71 kJ/mol at 298.15 K.

### Polar and steric regimes

Set $P=\rho^*\sigma^*$ and $Q=\delta E_s$. Small $\rho^*$ or small $\sigma^*$ means small $P$; small $\delta$ or small $E_s$ means small $Q$. Expanding $k/k_0=10^{P+Q}$ gives

$$\frac{k}{k_0}=10^{Q}\,[1+P\ln 10+O(P^2)],\qquad \frac{k}{k_0}=10^{P}\,[1+Q\ln 10+O(Q^2)].$$

For large $|P|$ at fixed $Q$, $\log(k/k_0)=P(1+Q/P)$; for large $|Q|$ at fixed $P$, the roles exchange. The crossover is $|P|=|Q|$. With opposite signs the terms cancel there and $k=k_0$, at $\rho^*/\delta=-E_s/\sigma^*$.

Two substituents 1 and 2 react equally fast at

$$\left(\frac{\rho^*}{\delta}\right)_\times=-\frac{E_{s1}-E_{s2}}{\sigma^*_1-\sigma^*_2}.$$

### Relaxed premises

For nonzero $a$ and $\Delta$, the Taft definitions return

$$\sigma^*=p+\frac{\Delta}{\kappa},\qquad E_s=S+ap .$$

Small $|\Delta|$ thus shifts $\sigma^*$ by $\Delta/\kappa$; the crossover to a steric-dominated $\sigma^*$ is $|\Delta|=\kappa|p|$. Small $|a|$ shifts $E_s$ by $ap$. For large $|a|$, $E_s=ap[1+S/(ap)]$ is mainly polar. If $\Delta=0$ and $E_s\neq0$, the two parts of $E_s$ have equal magnitude at $a=E_s/(2\sigma^*)$.

A reaction obeying $\log(k/k_0)=\rho p+\delta S$ becomes

$$\log\frac{k}{k_0}=(\rho-\delta a)\left(\sigma^*-\frac{\Delta}{\kappa}\right)+\delta E_s .$$

With $\Delta=0$, the acid polar slope is therefore absorbed into $\rho^*=\rho-\delta a$: the predicted rate survives, but the polar–steric division changes.

### Crossover between acid and base hydrolysis

Let $h=[\mathrm{H^+}]$ be constant, $[\mathrm{OH^-}]=K/h$, and let the two catalysed routes act alone:

$$k_{\rm obs}=k_Ah+\frac{k_BK}{h}.$$

The routes are equal, and $k_{\rm obs}$ is minimal, at $h_\times=\sqrt{Kk_B/k_A}$. Hence

$$\frac{h_\times}{h_{\times0}}=10^{\kappa\sigma^*/2},\qquad
\log\frac{k_{\min}}{k_{\min,0}}=\frac{\kappa\sigma^*}{2}+E_s .$$

The steric term cancels from the crossover position but not from the minimum rate.

If $k_{\rm obs}$ at a common $h$ is used in place of $k_A$, then with $v=(h_{\times0}/h)^2$ the apparent $E_s$ is too large by

$$B=\log\frac{1+v\,10^{\kappa\sigma^*}}{1+v}.$$

Its limits are

$$B\simeq\frac{v(10^{\kappa\sigma^*}-1)}{\ln10}\ (v\to0),\qquad
B\simeq\kappa\sigma^*-\frac{1-10^{-\kappa\sigma^*}}{v\ln10}\ (v\to\infty).$$

### Numbers for the two esters

The rate ratios $x,y$ below are assumed values for model esters labelled ethyl chloroacetate and ethyl methoxyacetate. The reference crossover is assumed at $h_{\times0}=$ 0.003 mol/m³, and $B$ is evaluated at $h=$ 0.1 mol/m³. Taft's premises are used except in the row for $a$, where $a$ is free.

| Quantity | Chloroacetate | Methoxyacetate |
|---|---:|---:|
| $x$ (assumed) | 0.6 | 0.65 |
| $y$ (assumed) | 200 | 12 |
| $\sigma^*$ | 1.02 | 0.511 |
| $E_s$ | −0.222 | −0.187 |
| $\rho^*/\delta$ at $k=k_0$ | 0.218 | 0.366 |
| $a$ at equal parts of $E_s$ | −0.109 | −0.183 |
| $h_\times$ (mol/m³) | 0.0548 | 0.0129 |
| $B$, full formula | 0.114 | 0.00677 |
| $B$, first order in $v$ | 0.130 | 0.00683 |

In alkaline hydrolysis, $|P|\ln10=1$ at $|\sigma^*|=1/(\kappa\ln10)=$ 0.175. Both model esters lie above this value, so their polar factors require the full exponential. The polar contribution to the activation free energy, $-RT\ln10\,\kappa\sigma^*$, is −14.4 kJ/mol for the chloroacetate and −7.23 kJ/mol for the methoxyacetate.

The two esters react equally fast at $\rho^*/\delta=$ 0.0686. For $\delta>0$, the model chloroacetate is faster above this ratio and slower below it.